# Choosing the Potential Mesh for Depth Profiles in MOS Silicon

## Definitions and conventions

Uniformly doped p-type silicon fills $x>0$, with the oxide at $x<0$. The electrostatic potential measured from the deep, neutral silicon is $\psi(x)$. Positive $\psi$ bends the bands downward, repels holes and attracts electrons. Its surface value is $\psi_s$.

The algebra uses atomic units, in which the elementary charge is 1, potential and energy share a unit, and Poisson's equation carries a factor $4\pi$. Numbers are given in nm, V and MV/cm. The symbols are

- $v=\psi/kT$ and $v_s=\psi_s/kT$, the bending in thermal units;
- $p_0,n_0$, the bulk hole and electron densities, and $N_A$, the acceptor density;
- $r=n_0/(p_0+n_0)$ and $a=1-2r$;
- $\varepsilon$, the relative permittivity of silicon;
- $L$, the Debye length, with $L^2=\varepsilon kT/[4\pi(p_0+n_0)]$.

The model assumes fully ionized acceptors, Boltzmann statistics, one Fermi level throughout the silicon, variation along $x$ alone, and silicon thick enough to contain a neutral region.

The setting discussed here is the mesh on which a space-charge calculation integrates the inverse field to turn potential into depth. It has three parts: the integration variable, the largest panel, and the smallest potential reached.

## From charge to field

In the bulk, neutrality requires $N_A=p_0-n_0$. At bending $v$ the carrier densities are $p=p_0e^{-v}$ and $n=n_0e^{v}$, so the charge density is

$$\rho=p-n-N_A=p_0(e^{-v}-1)-n_0(e^{v}-1).$$

Poisson's equation is $\psi''=-4\pi\rho/\varepsilon$. Dividing it by $kT$ and multiplying by $L^2$ gives

$$L^2v''=(1-r)(1-e^{-v})+r(e^{v}-1).$$

The right side is the derivative with respect to $v$ of

$$G(v)=(1-r)(e^{-v}+v-1)+r(e^{v}-v-1).$$

Multiplication by $v'$ therefore turns both sides into total derivatives:

$$\frac{d}{dx}\left[\tfrac12L^2(v')^2\right]=\frac{dG}{dx}.$$

In the neutral bulk $v$, $v'$ and $G$ all vanish, so the integration constant is zero and

$$L^2(v')^2=2G(v).$$

Both brackets in $G$ are positive for $v\ne0$, because $e^{y}>1+y$ for $y\neq0$. The slope therefore cannot vanish at nonzero $v$. The bending decays monotonically towards the bulk without changing sign, and the field has magnitude

$$F=\frac{kT}{L}\sqrt{2G(v)}.$$

## Why equal treatment of all potentials fails

For $\psi_s>0$ the bending falls with depth, $dv/dx=-\sqrt{2G}/L$. Separating the variables gives

$$x(v)=L\int_v^{v_s}\frac{du}{\sqrt{2G(u)}}.$$

To see what happens near the bulk, write $e^{y}-y-1=y^2q(y)$, where

$$q(y)=\frac12+\frac y6+\frac{y^2}{24}+\cdots.$$

Then

$$\frac{2G}{v^2}=2(1-r)q(-v)+2r\,q(v)=1-\frac{av}{3}+\frac{v^2}{12}+\cdots.$$

The integrand thus approaches $1/u$, and $x$ grows as $L\ln(1/v)$. This divergence is physical: the potential decays exponentially and reaches zero at no finite depth.

A quadrature rule with its nodes spread over $v$ sees this growth poorly. With $n$ Gauss-Legendre nodes on an interval of length about $v_s$, the node nearest the lower end lies at a distance proportional to $v_s/n^2$. Most of the logarithm accumulated below that node is missed. While this distance remains far above the stopping value $v_{\rm end}$, the error is approximately

$$L\ln\frac{c\,v_s}{n^2v_{\rm end}},$$

with $c$ a number of order one. Four times as many nodes lower the error by just $L\ln16$. A useful result requires $n$ of order $\sqrt{v_s/v_{\rm end}}$.

## The logarithmic variable

Let $u=v_se^{-t}$, so that $du=-u\,dt$. The surface is at $t=0$, and bending $v$ is reached at $t=\ln(v_s/v)$. The minus sign reverses the limits, and the factor $u$ cancels the singularity:

$$x(v)=L\int_0^{\ln(v_s/v)}h(v_se^{-t})\,dt,\qquad h(v)=\frac{|v|}{\sqrt{2G(v)}}.$$

In accumulation $v_s<0$, the slope $dv/dx$ is positive, and $du=|u|\,dt$. The two sign changes compensate, and the same formula holds.

The function $h$ is finite, with $h(0)=1$. The depth still diverges, but it does so as the length of the integration range, while the integrand tends to a constant.

For small $v$, $h$ should not be evaluated by subtracting exponentials. At $v=10^{-6}$ the difference $e^{v}-v-1$ is about $5\times10^{-13}$, left over from terms of order one. Double precision keeps about 16 digits of those terms, so only three or four digits of the difference survive. The safe form is

$$h(v)=\left[2(1-r)q(-v)+2r\,q(v)\right]^{-1/2},$$

with the power series for $q$ used when $|v|<0.5$.

Because $dx/dt=Lh>0$, each depth corresponds to one $t$. The potential at a prescribed depth follows from a root search in $t$.

## Where to stop: the tail

Apply $(1+y)^{-1/2}=1-y/2+3y^2/8+\cdots$ to the expansion of $2G/v^2$. The term linear in $v$ is $av/6$. The quadratic terms are $-v^2/24$ from $-y/2$ and $a^2v^2/24$ from $3y^2/8$. Hence

$$h=1+\frac{av}{6}+\frac{(a^2-1)v^2}{24}+\cdots.$$

Now split $h$ into $1+(h-1)$ in the depth integral. The first part gives the logarithm. In the second, return to $u$ through $dt=-du/u$:

$$\frac{x}{L}=\ln\frac{v_s}{v}+\int_v^{v_s}\frac{h(u)-1}{u}\,du.$$

This integral converges at $u=0$. Extending it to zero and subtracting the added piece gives

$$\frac{x}{L}=\ln\frac{v_s}{v}+C-\frac{av}{6}+O(v^2),\qquad C=\int_0^{v_s}\frac{h(u)-1}{u}\,du.$$

Deep in the silicon this becomes

$$\psi\simeq\psi_se^{C}e^{-x/L}.$$

The integration can therefore stop at a moderate $v$ and hand over to the tail formula. The constant $C$ then follows from the depth already computed at the stopping point, without integrating to zero. For the example below, with the term $av/6$ retained, the formula differs from the quadrature at $v=0.1$ by less than $10^{-5}L$. Smaller stopping values lengthen the table but add no information about the physics.

## How wide a panel may be

The logarithmic variable cures the bulk end. It does not by itself resolve the surface end in inversion, where the electron density changes by a factor $e$ for each $kT$ of bending. A fixed width in $t$ covers a range of $v$ proportional to $v$, and this range is largest where the electrons enter.

The convergence of a Gauss rule is governed by the singularities of the integrand in the complex plane. Scale the panel to $[-1,1]$, and let the nearest singularity lie at $z$. The error then falls roughly as $R^{-2n}$, where

$$R=A+\sqrt{A^2-1},\qquad A=\tfrac12\left(|z-1|+|z+1|\right).$$

The singularities of $h$ are the zeros of $G$ away from $v=0$. In p-type silicon under strong bending, $e^{-v}$ and $rv$ are negligible and $1-r\simeq1$, so these zeros obey

$$re^{v}=1-v.$$

The real part of $v$ is large and positive, so the right side is nearly a negative number. The exponential must supply that sign, which requires an imaginary part near $\pi$. The real part lies near the solution of $re^v=v-1$, the bending at which electrons and acceptors contribute equally to $F^2$.

A panel one $kT$ wide has half-width 0.5 in $v$. The singularity is then more than six half-widths away, $R$ is about 13, and eight nodes give $R^{-16}\sim10^{-18}$. This supports a double limit: at most $1/2$ in $t$ and at most 1 in $v$. The second limit is the stricter one when $v(1-e^{-1/2})>1$, that is, above $v\simeq2.5$.

## Limiting cases

**Depletion.** For $v\gg1$ but $re^v\ll v$, in p-type silicon, $G\simeq v-1$. Direct integration gives

$$x_2-x_1\simeq L\left[\sqrt{2(v_1-1)}-\sqrt{2(v_2-1)}\right].$$

This is the parabolic profile of a layer emptied of holes. The $-1$ accounts for the holes at the layer's soft inner edge.

**Intrinsic silicon.** With $r=1/2$, $G=\cosh v-1=2\sinh^2(v/2)$. Since the derivative of $\ln\tanh(u/4)$ is $1/[2\sinh(u/2)]$,

$$x=L\ln\frac{\tanh(v_s/4)}{\tanh(v/4)}.$$

For $v_s=12$ and $v=10^{-5}$, the panel rule agrees with this closed form to better than one part in $10^{10}$. For small $v$ the form gives $v\simeq4\tanh(v_s/4)e^{-x/L}$. However large the surface bending, the tail amplitude cannot exceed $4kT$, because mobile carriers screen the excess near the surface. Fixed acceptors screen far less effectively, and a depleted layer lets a much larger amplitude through.

**Strong inversion.** Where $re^v\gg v$, $F\simeq(kT/L)\sqrt{2r}\,e^{v/2}$. The length over which the bending changes by $kT$ is $kT/F$, which shrinks as $e^{-v/2}$. The limit of one $kT$ per panel follows this length without any adjustment.

## Worked example

Take $N_A=10^{17}\ \mathrm{cm^{-3}}$, $T=300$ K, $\varepsilon=11.7$ and $\psi_s=0.95$ V under 5 nm of SiO$_2$. Then $kT=0.02585$ eV, $v_s=36.75$ and $r=1.38\times10^{-14}$. The Debye length is 12.93 nm, or 244.3 bohr.

At the surface the electron density is $1.253\times10^{19}\ \mathrm{cm^{-3}}$, so $re^{v_s}\simeq n/N_A=125.3$. Hence

$$2G=2(36.75-1+125.3)=322,\qquad F_s=\frac{0.02585}{12.93}\sqrt{322}=0.0359\ \mathrm{V/nm},$$

which is 0.359 MV/cm. Selected points of the profile are:

| $\psi$ (V) | depth (nm) | $F$ (MV/cm) | $h$ |
|---|---:|---:|---:|
| 0.95 | 0 | 0.359 | 2.05 |
| 0.80 | 7.84 | 0.156 | 3.97 |
| 0.60 | 21.72 | 0.133 | 3.48 |
| 0.40 | 38.33 | 0.108 | 2.88 |
| 0.10 | 76.91 | 0.048 | 1.61 |
| 0.01 | 114.01 | 0.007 | 1.06 |

Between 0.6 and 0.4 V, $v$ goes from 23.21 to 15.47. The depletion formula gives $12.93(6.665-5.380)=16.61$ nm, in agreement with the table. Near the surface $h$ is smaller than at 0.8 V because the inversion electrons steepen the potential.

The tail constant is $C=4.329$. At 0.01 V, where $v=0.387$,

$$x=12.93\left(\ln95+4.329-\frac{0.387}{6}\right)=114.0\ \mathrm{nm}.$$

The amplitude $\psi_se^C$ is 72 V. No such potential exists in the device. It is the value found by extending the deep exponential back to the surface, through a region where the decay is not exponential.

The usual depletion width, $L\sqrt{2v_s}$, is 110.8 nm. The depletion approximation sets the potential to zero there, whereas the full profile still has 12.6 mV, about half of $kT$. At the surface its field is $2\times0.95/110.8=0.0171$ V/nm, less than half the full value, because it contains no inversion charge.

**Choice of variable.** For $v_{\rm end}=10^{-6}$ the depth is 281.18 nm. With 64 nodes spread over $v$ the error is 103 nm, and with 256 nodes it is still 67 nm. The improvement of 36 nm matches $L\ln16=35.8$ nm. In $\ln v$, 64 nodes leave an error of $8\times10^{-5}$ nm, and 256 nodes reach rounding level.

**Choice of panel.** Eight-node panels limited to $1/2$ in $t$ alone leave an error of $4\times10^{-4}$ nm. Adding the limit of one $kT$ removes any visible difference from a sixteen-node rule. The first panel without that limit spans $36.75(1-e^{-1/2})=14.5$ thermal units and passes directly below the complex zero, whose real part is near $v=35.5$.

**Comparison with a direct solution.** A finite-difference solution of Poisson's equation gives depths that differ from the quadrature by at most 0.0042 nm with 4000 intervals and 0.0010 nm with 8000, sampled over $v>10^{-6}$. The fourfold reduction is that of a second-order grid error. In accumulation, at $\psi_s=-0.15$ V, the largest difference with 8000 intervals is 0.0003 nm.

**Charge.** The same nodes give the inversion density,

$$N_{\rm inv}=L\int n_0(e^v-1)\,h\,dt=1.24\times10^{12}\ \mathrm{cm^{-2}}.$$

Gauss's law, $N_{\rm tot}=\varepsilon F_s/4\pi$, gives $2.32\times10^{12}\ \mathrm{cm^{-2}}$ in total. The remaining $1.08\times10^{12}\ \mathrm{cm^{-2}}$ is the depletion charge.

## What the result means for a real transistor

The doping and oxide thickness are rough values in the regime of a bulk n-channel transistor; a device with a thinner oxide or nonuniform doping needs its own numbers. Among the omissions estimated here at 300 K, the one that matters most for the inversion charge at fixed $\psi_s$ is the quantum confinement of the electrons. A triangular-well estimate with silicon's anisotropic masses, holding $\psi_s$ and the depletion charge fixed, gives $3.9\times10^{11}\ \mathrm{cm^{-2}}$, about 0.32 of the classical value. Restoring the classical density would take about 48 mV more surface bending. The deep profile is less sensitive. With no inversion charge at all, the depletion formula puts the 0.6 V point at 23.15 nm instead of 21.72 nm, a shift of 1.4 nm at fixed $\psi_s$.

The other omissions are of different kinds:

- **Fermi statistics.** At fixed $\psi_s$ they lower the surface electron density by 12 percent and the surface field from 0.359 to 0.349 MV/cm.
- **Incomplete ionization.** About 6.4 percent of bulk acceptors are neutral in a rough estimate, yet $L$ rises by only 0.2 percent. Where holes are repelled, neutral acceptors ionize and supply nearly the missing screening.
- **Discrete dopants.** Their mean spacing is 21.5 nm, larger than $L$. The smooth tail can at best approximate an average over dopant positions, not the potential along a particular line.
- **Oxide field and leakage.** The oxide field is 1.08 MV/cm, about a tenth of a rough breakdown field of 10 MV/cm. The estimated direct tunnelling current is about $10^{-17}\ \mathrm{A/cm^2}$ for a barrier of 3.1 eV and an oxide mass of 0.4 electron masses. A change of 0.1 in that mass moves it by about three powers of ten. Even the higher value is far below the thermal generation current of the depleted layer, roughly $10^{-11}\ \mathrm{A/cm^2}$ for a carrier lifetime of 1 ms, so direct tunnelling does not disturb the single Fermi level.
- **Band-to-band tunnelling.** The bending is 0.85 of the gap, so the bulk valence edge stays below the surface conduction edge and elastic tunnelling between these bands has no final states.
- **Temperature.** At 400 K, with the gate voltage above flat band held at 1.49 V, $\psi_s$ falls to 0.84 V and the 0.1 V point moves from 76.9 to 70.1 nm. Any drift of the flat-band voltage is excluded.

## Choosing the setting

For one depth at moderate accuracy, a single Gauss rule in $\ln v$ is enough; in the example, 64 nodes already err by far less than the model does. For a full profile, use eight-node panels limited to $1/2$ in $\ln v$ and to one $kT$ in potential, since each panel edge then supplies a table entry. Reaching $v=10^{-6}$ takes 64 such panels here.

Stop near $v=0.1$ and continue with the tail formula if the deep potential is needed. If a program offers only a uniform potential mesh, make its spacing much smaller than $0.1\,kT$ and attach the tail near $v=0.1$. The mesh is then used only at potentials well above its spacing, and the tail only where its expansion holds.

These choices rest on a field that is a known function of the local potential. Doping that varies with depth breaks that relation. Confinement breaks it too, because the electron density then depends on the whole well. In those cases Poisson's equation must be solved in depth, and refining the potential mesh cannot repair the result. Two other cases change the relation without necessarily destroying it. In a uniformly doped film too thin to hold a neutral region, the first integral survives, but its constant is no longer zero and must be found from the boundary conditions. If a current separates the electron and hole Fermi levels by an amount that is constant in depth, the electron term in $G$ changes. The formulas and mesh given here do not carry over unchanged to either case. The remaining values are in the numerical output.

## Table of computed values

```
acceptors 1.00e+17 cm^-3; T 300 K; eps 11.7
surface bending 0.950 V; oxide 5.0 nm, eps 3.9
kT/e 0.025852 V; vs 36.7476; gap 1.120 eV
ni 1.173e+10, bulk n0 1.376e+03 cm^-3; r 1.376e-14
Debye length 12.9288 nm = 244.32 bohr
psi (V)    depth (nm)   field (MV/cm)   h
0.95          0.0000       0.358841    2.04768
0.9           1.9395       0.203767    3.41626
0.8           7.8438       0.155719    3.97364
0.6          21.7212       0.133265    3.48238
0.4          38.3295       0.107578    2.87592
0.2          60.4322       0.073397    2.10763
0.1          76.9087       0.048065    1.60921
0.03         98.1434       0.019465    1.19211
0.01        114.0086       0.007267    1.06442
0.001       144.5283       0.000769    1.00645
1e-06       233.9208       0.000001    1.00001
depth at v=1e-6: 281.180457 nm; high precision 281.180457 nm
potential at 50 nm: 0.28498 V
depletion-approximation width 110.838 nm
full potential at that width 12.569 mV
tail constant C 4.328748; amplitude psi_s*exp(C) 72.057 V
64 nodes: error in v 1.026e+02 nm, in ln v 8.1e-05 nm
256 nodes: error in v 6.690e+01 nm, in ln v 1.1e-13 nm
8-node panels: error with kT cap 0.0e+00 nm
8-node panels: error without cap 3.9e-04 nm
grid vs quadrature, 4000 intervals: 4.16e-03 nm
grid vs quadrature, 8000 intervals: 1.04e-03 nm
same, accumulation at -0.15 V: 2.98e-04 nm
total charge/e 2.3202e+12 cm^-2
inversion density 1.2413e+12 cm^-2
depletion density 1.0789e+12 cm^-2
classical inversion mean depth 1.253 nm
surface n 1.253e+19 cm^-3; Fermi/Boltzmann 0.8755
surface field with Fermi statistics 0.34945 MV/cm
well field 0.1972 MV/cm; lowest level 0.0591 eV
lowest-subband mean depth 1.999 nm
quantum inversion density, same psi_s 3.926e+11 cm^-2
quantum/classical inversion density 0.316
extra bending for classical density 48.1 mV
neutral acceptors in bulk 6.44 percent
Debye length with incomplete ionization 12.9557 nm
mean dopant spacing 21.54 nm
oxide field 1.077 MV/cm; share of rough 10: 0.108
gate voltage above flat band 1.4883 V
oxide WKB exponent 54.50; leakage about 6.1e-18 A/cm2
band bending / gap 0.848
400 K: psi_s 0.8428 V; Debye length 14.929 nm
depth of 0.1 V: 300 K 76.909 nm, 400 K 70.124 nm
```
